# Clocked [111] plates: cancelling threefold intrinsic birefringence to first order

## The decision in the ray trace

A polarization ray trace through two [111]-cut cubic plates can carry a Jones matrix that depends on azimuth, or it can replace the pair, apart from a common phase, by a retarder described by one function of ray angle. The replacement is justified to first order in the birefringence if the plates are equal, in optical contact, and turned by 60° relative to each other about their common axis. The retarder to insert is

$$D_{\rm pair}=4BL\left(-s^2+\tfrac76 s^4\right),\qquad O_{\rm pair}=0. \tag{1}$$

Here $s=\sin\theta$ and $c=\cos\theta$, with $\theta$ the ray angle inside the plates; $L=d/c$ is the path in one plate of thickness $d$. The quantity $D$ is the optical path of radial minus that of tangential polarization, and $O$ is the corresponding difference for the two diagonal polarizations. The strength $B=n_{[1\bar10]}-n_{[001]}$ is the index difference for a ray along [110]. "First order" refers to $B$, not to $\theta$. The pair is not free of retardance: the symmetric part of the two plates adds.

## From the permittivity to an index matrix

The crystal is non-absorbing, non-magnetic and of class m3m. Inversion symmetry removes terms odd in the wavevector $\mathbf k$, so the first anisotropic term is $T_{ijkl}k_kk_l$, with $T$ symmetric in $ij$ and in $kl$. Reflections in the cube planes remove each component in which an index occurs an odd number of times. This leaves the types $T_{iiii}$, $T_{iijj}$ and $T_{ijij}$, and the permutations of the cube edges make each type a single constant. In cube axes, therefore,

$$\varepsilon_{ij}=n^2\delta_{ij}+\alpha_1k^2\delta_{ij}+\alpha_2k_ik_j+\alpha_3k_i^2\delta_{ij}, \tag{2}$$

without summation in the last term. The relations are $\alpha_1=T_{iijj}$, $\alpha_2=2T_{ijij}$ and $\alpha_3=T_{iiii}-T_{iijj}-2T_{ijij}$.

Phases follow $\exp[i(\mathbf k\cdot\mathbf r-\omega t)]$, and $k_0=2\pi/\lambda$. The wave equation is

$$k^2\mathbf E-\mathbf k(\mathbf k\cdot\mathbf E)=k_0^2\,\varepsilon\mathbf E .$$

At zeroth order $\mathbf E$ is transverse. Its longitudinal part is of first order and acts back on the transverse part through another first-order element, so it can be dropped here. Project on transverse unit vectors $\mathbf u,\mathbf v$. The $\alpha_2$ term vanishes because $\mathbf k\cdot\mathbf u=0$, and the $\alpha_1$ term shifts both polarizations equally and is absorbed in $n$. With $\hat{\mathbf s}=\mathbf k/k$ and cube edges $\mathbf a_i$, the rest is

$$2n\,\delta n=\alpha_3k^2M,\qquad M_{uv}=\sum_i(\hat{\mathbf s}\cdot\mathbf a_i)^2(\mathbf u\cdot\mathbf a_i)(\mathbf v\cdot\mathbf a_i). \tag{3}$$

For a ray along [110], $(\hat{\mathbf s}\cdot\mathbf a_i)^2=(\tfrac12,\tfrac12,0)$. Polarization $[1\bar10]$ gives $M=\tfrac12\cdot\tfrac12+\tfrac12\cdot\tfrac12=\tfrac12$, and $[001]$ gives zero. Hence $B=\alpha_3k^2/(4n)$ and

$$\delta n=2BM. \tag{4}$$

A plane-parallel plate conserves the tangential wavevector $k_t$. Varying $k_z^2=(n+\delta n)^2k_0^2-k_t^2$ gives $k_z\,\delta k_z=nk_0^2\,\delta n$. Since $k_z=nk_0c$, it follows that $\delta k_z=k_0\,\delta n/c$. The phase matrix of a plate is thus $k_0L\,\delta n$, with $L=d/c$. The change of ray direction is of first order in $B$, so through $M$ it alters $\delta n=2BM$ only at second order and is neglected.

## The angular pattern of one plate

Let the plate normal be [111], and measure azimuth $\varphi$ from the projection of one cube edge. The edges project to azimuths $\varphi_i=2\pi i/3$, $i=0,1,2$. Each has normal component $1/\sqrt3$ and in-plane component $\sqrt{2/3}$. Let $\mathbf e_\theta$ point in the direction of increasing $\theta$ (radial) and $\mathbf e_\varphi$ in that of increasing $\varphi$ (tangential). With $C_i=\cos(\varphi-\varphi_i)$ and $S_i=\sin(\varphi-\varphi_i)$,

$$x_i=\hat{\mathbf s}\cdot\mathbf a_i=\tfrac{c}{\sqrt3}+\sqrt{\tfrac23}\,sC_i,\quad
y_i=\mathbf e_\theta\cdot\mathbf a_i=-\tfrac{s}{\sqrt3}+\sqrt{\tfrac23}\,cC_i,\quad
w_i=\mathbf e_\varphi\cdot\mathbf a_i=-\sqrt{\tfrac23}\,S_i .$$

The sum over $i$ of $e^{im(\varphi-\varphi_i)}$ is $3e^{im\varphi}$ when $m$ is a multiple of 3, and zero otherwise. Writing powers as multiple angles then gives

- $\sum C=\sum S=\sum CS=\sum C^3S=0$ and $\sum C^2=\sum S^2=\tfrac32$;
- $\sum C^3=\tfrac34\cos3\varphi$, $\sum CS^2=-\tfrac34\cos3\varphi$ and $\sum C^2S=\tfrac34\sin3\varphi$;
- $\sum C^4=\tfrac98$ and $\sum C^2S^2=\tfrac38$.

**Tangential element.** Expanding $x_i^2$,

$$M_{\varphi\varphi}=\tfrac23\sum\left[\tfrac{c^2}{3}+\tfrac{2\sqrt2}{3}csC+\tfrac23s^2C^2\right]S^2
=\tfrac{c^2}{3}+\tfrac{s^2}{6}-\tfrac{\sqrt2}{3}cs\cos3\varphi .$$

**Radial element.** Put $q=c^2-s^2$. Then $x_iy_i=-\tfrac{cs}{3}+\tfrac{\sqrt2}{3}qC_i+\tfrac23csC_i^2$. Squaring and summing gives

$$M_{\theta\theta}=\tfrac{c^2s^2}{3}+\tfrac{q^2}{3}+\tfrac{c^2s^2}{2}-\tfrac{2c^2s^2}{3}+\tfrac{\sqrt2}{3}q\,cs\cos3\varphi .$$

The first three terms are the squares, the fourth is the product of the constant and $C^2$ terms, and the last is the product of the $C$ and $C^2$ terms. Because $q^2=1-4c^2s^2$,

$$M_{\theta\theta}=\tfrac13-\tfrac76c^2s^2+\tfrac{\sqrt2}{3}q\,cs\cos3\varphi .$$

**Mixed element.** In $\sum x_i(x_iy_i)w_i$ only the $C^2$ part of $x_i(x_iy_i)$ survives. Its coefficient is

$$\tfrac{c}{\sqrt3}\cdot\tfrac23cs+\sqrt{\tfrac23}\,s\cdot\tfrac{\sqrt2}{3}q=\tfrac{2s}{3\sqrt3}(c^2+q)=\tfrac{2s}{3\sqrt3}(3c^2-1).$$

Multiplication by $-\sqrt{2/3}\cdot\tfrac34\sin3\varphi$ gives $M_{\theta\varphi}=-\tfrac{\sqrt2}{6}s(3c^2-1)\sin3\varphi$.

The retardance components are $D=2BL(M_{\theta\theta}-M_{\varphi\varphi})$ and $O=4BLM_{\theta\varphi}$. In $D$ the constant part is $\tfrac{s^2}{3}-\tfrac{s^2}{6}-\tfrac76s^2(1-s^2)=-s^2+\tfrac76s^4$, and the threefold part contains $q+1=2c^2$. Hence

$$D=D_0+D_3\cos3\varphi,\qquad O=O_3\sin3\varphi, \tag{5}$$

$$D_0=2BL\left(-s^2+\tfrac76s^4\right),\quad D_3=2BL\,\tfrac{2\sqrt2}{3}c^3s,\quad O_3=-2BL\,\tfrac{\sqrt2}{3}s(3c^2-1). \tag{6}$$

The mean optical path of the two polarizations, apart from the isotropic part, is $W=BL\,{\rm tr}M$. Adding the diagonal elements and using $q-1=-2s^2$,

$$W=BL\left[\tfrac23-\tfrac43s^2+\tfrac76s^4-\tfrac{2\sqrt2}{3}cs^3\cos3\varphi\right]. \tag{7}$$

One plate therefore also adds a scalar trefoil to the wavefront.

Near the axis $D+iO\approx2BL\,\tfrac{2\sqrt2}{3}\,\theta\,e^{-3i\varphi}$. To this order the magnitude is the same at all azimuths, and the threefold pattern lies in the direction of the slow axis relative to the radius. In a map of retardance magnitude alone it appears only through the next order in $\theta$, as a peak-to-peak variation of about $2.1\,\theta$ relative to the mean, or 7% at 2°.

## What clocking does

Turn the second plate by $\beta$, which replaces $\varphi$ by $\varphi-\beta$ in its pattern. To first order the phase matrices add, and

$$\cos3\varphi+\cos(3\varphi-3\beta)=2\cos\tfrac{3\beta}{2}\,\cos\left(3\varphi-\tfrac{3\beta}{2}\right),$$

with the same factor for the sines. The threefold amplitude is $2|\cos(3\beta/2)|$ times that of one plate. It vanishes at $\beta=60°$, where every $\cos3\varphi$ and $\sin3\varphi$ changes sign. The terms $D_3$, $O_3$ and the trefoil in (7) cancel together at each $\theta$, while $D_0$ doubles. This is equation (1). The rotationally symmetric part of (7) doubles too. It is a phase common to both polarizations, which a wavefront calculation must add to the retarder.

Near the axis the pair has $D_{\rm pair}\approx-4Bd\,\theta^2$, whereas one plate has retardance linear in $\theta$. For $B>0$ the slow polarization of the pair is tangential as long as $s^2<6/7$; a negative $B$ reverses this.

To use the result with polarizations fixed across the pupil, define $\mathbf e_1=\cos\varphi\,\mathbf e_\theta-\sin\varphi\,\mathbf e_\varphi$ and $\mathbf e_2=\sin\varphi\,\mathbf e_\theta+\cos\varphi\,\mathbf e_\varphi$. With $\delta=k_0D_{\rm pair}$, and apart from the common phase,

$$J=\cos\tfrac\delta2+i\sin\tfrac\delta2\begin{pmatrix}\cos2\varphi&\sin2\varphi\\ \sin2\varphi&-\cos2\varphi\end{pmatrix}. \tag{8}$$

Rotational symmetry means that $J$ turns with the pupil, not that its elements in a fixed basis are independent of $\varphi$. Light polarized along $\mathbf e_1$ sends the fraction $\sin^2(\delta/2)\sin^22\varphi$ of its intensity into $\mathbf e_2$.

## Second order: a circular remainder

In the basis $(\mathbf e_\theta,\mathbf e_\varphi)$ the plates have Jones matrices $e^{iA_1}$ and $e^{iA_2}$, apart from common phases, with $A_j=\tfrac{k_0}{2}(D_j\sigma_3+O_j\sigma_1)$. The Pauli matrices are $\sigma_3={\rm diag}(1,-1)$, $\sigma_1$ with both off-diagonal elements 1, and $\sigma_2$ with upper-right element $-i$ and lower-left element $i$. Light meets plate 1 first, so

$$e^{iA_2}e^{iA_1}=\exp\left\{i(A_1+A_2)-\tfrac12[A_2,A_1]+\dots\right\}.$$

At 60°, $D_{1,2}=D_0\pm D_3\cos3\varphi$ and $O_2=-O_1$. With $[\sigma_3,\sigma_1]=2i\sigma_2$,

$$[A_2,A_1]=\tfrac{k_0^2}{4}(D_2O_1-O_2D_1)\,2i\sigma_2=ik_0^2D_0O_1\sigma_2,$$

because $D_2O_1-O_2D_1=O_1(D_2+D_1)=2D_0O_1$. Writing the exponent as $\tfrac{ik_0}{2}(D\sigma_3+O\sigma_1+V\sigma_2)$ identifies a circular retardance, as an optical path,

$$V=-k_0D_0O_3\sin3\varphi. \tag{9}$$

The threefold symmetry returns in a different polarization component. Exchanging the plates reverses its sign. Relative to $|D_{\rm pair}|$ its largest value is $k_0|O_3|/2$. Equation (1) is adequate when this ratio is small enough for the purpose; otherwise multiply the two plate matrices.

## A worked ray at 193 nm

Take $\lambda=193$ nm, $n=1.5$, $B=3$ nm/cm and two plates with $d=20$ mm. A ray with sine 0.9 in air has $s=0.9/1.5=0.60$ and $c=0.80$ inside, so $\theta=36.87°$. The path is $L=20/0.80=25$ mm per plate, and $2BL=2\cdot3\cdot2.5=15$ nm. Equation (6) gives

- $D_0=15(-0.36+0.1512)=-3.132$ nm;
- $D_3=15\cdot0.9428\cdot0.512\cdot0.60=4.344$ nm;
- $O_3=-15\cdot0.4714\cdot0.60\cdot0.92=-3.903$ nm.

At $\varphi=0$ one plate has retardance $|-3.132+4.344|=1.21$ nm; at $\varphi=60°$ it has $|-3.132-4.344|=7.48$ nm. A scan over azimuth finds these to be the extremes. Two aligned plates range from 2.4 to 15.0 nm. The clocked pair has 6.26 nm at every azimuth, or 0.0325 wave. Clocking has removed the variation, but at $\varphi=0$ it has raised the retardance above that of the aligned pair. The mean-phase trefoil, 1.22 nm in amplitude for one plate, is also gone.

With the same plates, $4Bd=24$ nm. At $s=0.4$, $D_{\rm pair}=(24/0.9165)(-0.16+0.0299)=-3.41$ nm; at $s=0.2$ it is $-0.93$ nm. At the steepest ray, $\delta/2=\pi\cdot0.0325=0.102$ in magnitude, so (8) sends up to 1.0% of the intensity into the crossed polarization. An imaging calculation should keep this symmetric part.

For the circular remainder, $k_0=0.03256$ nm$^{-1}$, and (9) gives at most $0.03256\cdot3.132\cdot3.903=0.398$ nm, or 6.4% of the pair's retardance. Multiplying the full Jones matrices numerically also gives 0.398 nm. The total retardance then lies between 6.260 and 6.264 nm. Adding the circular part in quadrature to an unchanged linear part would give 6.277 nm, so the linear part must have decreased slightly, through terms beyond second order.

## Conditions that restore azimuthal structure

**A gap.** Let the space between the plates transmit the radial and tangential amplitudes with factors $T_p$ and $T_s$, and put $G={\rm diag}(T_p,T_s)$. To first order $J_2GJ_1=G+i(A_2G+GA_1)$. Since $O_2=-O_1$, its upper off-diagonal element is

$$\tfrac{ik_0}{2}(O_2T_s+T_pO_1)=\tfrac{ik_0}{2}O_1(T_p-T_s). \tag{10}$$

The lower one has the opposite sign. The cancellation now fails at first order. For an uncoated air gap in single pass, the amplitude factor of the two faces together is $1-r^2$, with $r$ the Fresnel reflection coefficient. At the worked ray $T_p=0.990$ and $T_s=0.782$, and (10) gives at most 0.013. The full matrix product gives a largest cross amplitude of 0.0144, against 0.0065 in optical contact.

**Mounting and cutting errors.** A clocking error $\epsilon$ leaves a threefold part of about $3\epsilon D_3$: for 1° this is $3\cdot0.01745\cdot4.344=0.227$ nm. A 1° tilt of the crystal axis in one plate, evaluated with the edge sum (3), gives a largest departure from the azimuthal mean of about 0.22 nm, between 0.21 and 0.23 nm depending on the direction of the tilt. A thickness mismatch of 0.1 mm leaves $(0.1/20)\cdot4.344=0.022$ nm.

**The next order in $\mathbf k$.** Symmetry allows a term proportional to $k_i^4\delta_{ij}$, which replaces $x_i^2$ by $x_i^4$ in (3). Its highest harmonic in $M_{\theta\theta}-M_{\varphi\varphi}$ comes from the terms of sixth degree in $C_i$ and $S_i$, which are $\tfrac{8}{27}s^4\sum(c^2C^6-C^4S^2)$. The sixfold parts of $\sum C^6$ and $\sum C^4S^2$ are $\tfrac3{32}\cos6\varphi$ and $-\tfrac3{32}\cos6\varphi$, so the harmonic is $\tfrac1{36}s^4(1+c^2)\cos6\varphi$. The diagonal component $2M_{\theta\varphi}$ has the companion term $-\tfrac1{18}s^4c\,\sin6\varphi$, of nearly the same size at the worked ray. A 60° turn leaves $\cos6\varphi$ and $\sin6\varphi$ unchanged, so these parts add. Taking its size relative to the leading term as $(2\pi na/\lambda)^2$, with a rough lattice length $a=0.5$ nm, gives a scale of about 0.02 nm for the pair before the angular factor. At the worked ray that factor, $\tfrac1{36}s^4(1+c^2)$, is 0.0059, so the sixfold part is only of order $10^{-4}$ nm. The relative size of the coefficient is an assumption, not a measured value.

## Relation to a projection lens

The wavelength is that of ArF lithography, and $B=3$ nm/cm is an assumed strength. Its sign is assumed too and must be taken from data for the material. For CaF$_2$ near this wavelength the reported value is of similar size but negative. In that case $D$ and $O$ change sign and the slow polarization of the pair at the worked ray is radial, while $V$, being quadratic in $B$, is unchanged. The index, the thickness and the air-side sine of 0.9 are round values for a steep ray in a high-aperture lens. Real elements often have curved surfaces, so the angle and path may differ between the two crystals; equal plates are then an approximation to be replaced by tracing each element. Separated elements also break the assumption of optical contact. In single pass, the uncoated gap above roughly doubles the largest cross amplitude. Interference between the faces of a parallel gap can change this: at the worked ray the largest cross amplitude then lies between about 0.0015 and 0.023, depending on the gap width. A coating that brings $T_p$ and $T_s$ together reduces (10) in proportion to their difference. Residual stress can matter more than the other errors sized here. An assumed 0.5 nm/cm with a constant axis along the 50 mm total path gives 2.5 nm, 40% of the intrinsic retardance of the pair. A stress map, where available, should therefore enter the ray trace beside equation (1).
